Dear Marta,

Your dilatometer can tell us the bulk modulus of the dense bar without the bar ever being squeezed. The other ingredients are lattice parameters of loose grains, taken once against temperature and once against fluid pressure. Below are the readings, the argument and the error budget.

THE READINGS

The numbers are made for this exercise and rounded as data are. They describe a model hexagonal wiring metal, near 300 K and at low pressure. Each ± is one standard uncertainty, rounding included, and the five errors are taken as independent.

Loose grains, heated, by diffraction:
  α_a = 8.02 ± 0.03 µm/(m K)
  α_c = 19.95 ± 0.05 µm/(m K)

Loose grains, under fluid pressure at fixed temperature:
  b_a = 2.13 ± 0.02 µm/(m MPa)
  b_c = 7.45 ± 0.05 µm/(m MPa)

Dense polycrystalline bar, heated, by dilatometer:
  α* = 11.56 ± 0.04 µm/(m K)

Here α is a linear expansion coefficient and b a linear compressibility, the shortening per length and per unit of pressure. The subscripts a and c mean across and along the hexagonal axis. In terms of the isothermal compliances, b_a = S11 + S12 + S13 and b_c = 2 S13 + S33. Wanted is κ*, the isothermal bulk modulus of the bar.

THE PREMISES

The bar is one phase, free of pores and cracks, with grains bonded at their boundaries and oriented so that the bar as a whole is isotropic. The response to small changes is linear and elastic, with a positive definite stiffness. The bar's grains have the same α and b as the loose ones. Stresses left from processing do not matter, because in a linear response they add a constant strain and leave the slopes unchanged.

THE ARGUMENT

Warm the bar by θ and at the same time raise the fluid pressure by p. Suppose that the added stress in every grain is just the pressure p. A grain then strains by

  α_a θ − b_a p across its axis,
  α_c θ − b_c p along its axis.

The two strains are equal if p = qθ, with

  q = (α_c − α_a)/(b_c − b_a).

For this one ratio each grain changes size without changing shape. Grains of any orientation then still fit together, and the uniform pressure balances at every boundary. The supposed field therefore meets all the conditions of the elastic problem, and by the uniqueness theorem of linear elasticity it is the solution.

The bar as a whole strains by α*θ − p/(3κ*). This must equal the strain of each grain:

  α* − q/(3κ*) = α_a − q b_a.

Inserting q gives the link between expansion and bulk modulus:

  α* = α_a + (α_a − α_c) [1/(3κ*) − b_a]/(b_a − b_c).

It requires b_a ≠ b_c; the inversion below also requires α_a ≠ α_c. Neither grain shape nor grain size enters.

For the inversion it helps to define a weight w of the c axis:

  w = (α* − α_a)/(α_c − α_a).

The link then reads

  α* = (1 − w) α_a + w α_c,
  1/(3κ*) = (1 − w) b_a + w b_c.

The same weight averages the expansions and the compressibilities. The dilatometer supplies w, and w supplies κ*.

THE INFERENCE

Your readings give

  q = 2.24 MPa/K,
  w = 0.297,
  1/(3κ*) = 3.71 µm/(m MPa),
  κ* = 89.9 GPa.

HOW THE ERRORS CARRY THROUGH

Write D = α_c − α_a and B = b_c − b_a. Differentiating w gives

  dw = [dα* − (1 − w) dα_a − w dα_c]/D.

Differentiating the second average gives

  d[1/(3κ*)] = (1 − w) db_a + w db_c + B dw,

and since κ* is one third of the reciprocal of that average,

  dκ* = −3κ*² [(1 − w) db_a + w db_c + B dw].

With independent errors, the squares of the separate contributions add. Their sizes in κ* are:

  from α*:  3κ*² (B/D) u(α*) = 0.432 GPa
  from α_a: 3κ*² (B/D)(1 − w) u(α_a) = 0.228 GPa
  from α_c: 3κ*² (B/D) w u(α_c) = 0.160 GPa
  from b_a: 3κ*² (1 − w) u(b_a) = 0.341 GPa
  from b_c: 3κ*² w u(b_c) = 0.360 GPa

The results are therefore

  w = 0.297 ± 0.004,
  κ* = 89.9 ± 0.7 GPa.

The dilatometer makes the largest single contribution. Halving its uncertainty, with the other four unchanged, would bring that of κ* down to 0.61 GPa.

The formulas also show which metals suit the method. At fixed w and D, the expansion errors reach κ* through the factor B, so they fade as the two compressibilities approach each other. At fixed B and w, they grow as 1/D when the two expansions approach each other.

A CHECK ON THE SIGN

Give every grain the same pressure, which is the Reuss assumption. Then 1/κ_R = 2b_a + b_c, and putting κ_R into the link returns w = 1/3, or α* = (2α_a + α_c)/3. For your metal these Reuss values are 85.4 GPa and 12.0 µm/(m K).

The theorem of minimum complementary energy says on which side of them the bar must lie. Under a mean pressure p, the bar stores p²/(2κ*) per volume. The uniform pressure is an admissible trial stress and costs p²(2b_a + b_c)/2, which cannot be less. Hence κ* ≥ κ_R, and by the second average

  (w − 1/3)(b_c − b_a) ≤ 0.

Your grains have b_c > b_a, so w may not exceed 1/3. The inferred w lies below 1/3 by 0.0366 , which is 9.2 times its standard uncertainty. The sign is the permitted one, and the bar's expansion falls short of the Reuss value by 0.437 µm/(m K).

Had w come out above 1/3 by a similar margin, I would have asked you to look for cracks, preferred orientation or a calibration error before quoting any modulus, since the premises and the readings could not all have held.

WHAT WOULD TEST THE INFERENCE

Squeeze the same bar in the fluid at fixed temperature and obtain its bulk modulus κ′ with an independent uncertainty u′. The difference κ′ − κ* then has the standard uncertainty √(u′² + u²), where u is the 0.71 GPa found above. A difference several times larger would speak against at least one of the premises or readings.

Jonas